# Edge exponent of diffusion-limited evaporation from a pinned sessile drop: a program that tests the result

```python
"""
Evaporation of a pinned spherical-cap drop by steady vapour diffusion.
Result under test: at distance rho << R from the contact line the flux approaches
    J = (D*dc/R) * A * (2R/rho)**lam,   lam = (pi-2*theta)/(2*pi-2*theta),
and J = D*dc/R everywhere on the drop when theta = 90 degrees.
R: contact radius; theta: contact angle in the liquid; D: vapour diffusivity;
dc: vapour density at the surface minus that far away; mu = 1 - lam;
alpha, beta: toroidal coordinates (alpha -> infinity at the contact line).
Lengths are in units of R and fluxes in units of D*dc/R until the example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipkm1, gammaln


def edge_power(theta):
    return np.pi / (2 * (np.pi - theta))


def edge_amplitude(theta):
    mu = edge_power(theta)
    return np.sqrt(np.pi) * np.exp(gammaln(mu + 0.5) - gammaln(mu)) / (np.pi - theta)


def radial_mode(mu, alpha, terms=250):
    """Decaying radial solution, summed as a power series in exp(-2 alpha)."""
    mu = np.atleast_1d(mu)[None, :]
    alpha = np.atleast_1d(alpha)[:, None]
    x = np.exp(-2 * alpha)
    term = np.ones((alpha.shape[0], mu.shape[1]))
    total = term.copy()
    for k in range(terms):
        term = term * ((0.5 + k) * (mu + 0.5 + k) / ((mu + 1 + k) * (k + 1))) * x
        total += term
    front = np.sqrt(np.pi) * np.exp(gammaln(mu + 0.5) - gammaln(mu + 1))
    return front * np.exp(-(mu + 0.5) * alpha) * total


def series_flux(alpha, theta, modes=400):
    """Flux on the cap from the mode sum; intended for alpha >= 0.1."""
    alpha = np.atleast_1d(alpha)
    gas_angle = np.pi - theta
    n = np.arange(modes)
    mu = (n + 0.5) * np.pi / gas_angle
    mode_sum = radial_mode(mu, alpha) @ ((-1.0) ** n * mu)
    return (np.sqrt(2) * (np.cosh(alpha) + np.cos(theta)) ** 1.5
            * 2 / gas_angle * mode_sum)


def cap_point(arc, theta):
    """Cylindrical coordinates at arc length 'arc' from the contact line."""
    sphere = 1 / np.sin(theta)
    polar = theta - arc / sphere
    return sphere * np.sin(polar), sphere * (np.cos(polar) - np.cos(theta))


def alpha_at(rho, theta):
    """Toroidal alpha on the cap at straight distance rho from the edge."""
    sphere = 1 / np.sin(theta)
    r, z = cap_point(2 * sphere * np.arcsin(rho / (2 * sphere)), theta)
    return np.log(np.hypot(r + 1, z) / rho)


def ring_potential(r, r_source, distance2):
    """Potential of a ring of unit surface density per unit arc length."""
    far2 = distance2 + 4 * r * r_source
    return r_source * ellipkm1(distance2 / far2) / (np.pi * np.sqrt(far2))


def boundary_flux(theta, panels=240):
    """Surface density giving unit potential on the drop plus its mirror image."""
    sphere = 1 / np.sin(theta)
    ends = sphere * theta * (np.arange(panels + 1) / panels) ** 3
    mid = (ends[1:] + ends[:-1]) / 2
    half = (ends[1:] - ends[:-1]) / 2
    x, w = np.polynomial.legendre.leggauss(16)
    source = mid[:, None] + half[:, None] * x
    weight = half[:, None] * w
    r0, z0 = cap_point(mid, theta)
    rs, zs = cap_point(source, theta)
    r3, z3 = r0[:, None, None], z0[:, None, None]
    chord2 = (2 * sphere * np.sin((mid[:, None, None] - source) / (2 * sphere))) ** 2
    direct = np.sum(ring_potential(r3, rs, chord2) * weight, axis=2)
    image2 = (r3 - rs) ** 2 + (z3 + zs) ** 2
    image = np.sum(ring_potential(r3, rs, image2) * weight, axis=2)
    # own panel: cubic substitution removes the logarithmic singularity
    y, wy = (x + 1) / 2, w / 2
    own = np.zeros(panels)
    for sign in (-1, 1):
        shift = sign * half[:, None] * y ** 3
        r_near, _ = cap_point(mid[:, None] + shift, theta)
        d2 = (2 * sphere * np.sin(shift / (2 * sphere))) ** 2
        own += np.sum(ring_potential(r0[:, None], r_near, d2)
                      * 3 * y ** 2 * wy * half[:, None], axis=1)
    np.fill_diagonal(direct, own)
    density = np.linalg.solve(direct + image, np.ones(panels))
    rho = 2 * sphere * np.sin(mid / (2 * sphere))
    alpha = np.log(np.hypot(r0 + 1, z0) / rho)
    total = np.sum(density * np.sum(2 * np.pi * rs * weight, axis=1))
    return rho, alpha, density, total


def rate_between(alpha_low, alpha_high, theta):
    """Integral of the series flux over a band of the cap."""
    x, w = np.polynomial.legendre.leggauss(80)
    a = (alpha_low + alpha_high) / 2 + (alpha_high - alpha_low) / 2 * x
    area = 2 * np.pi * np.sinh(a) / (np.cosh(a) + np.cos(theta)) ** 2
    return np.sum(w * series_flux(a, theta) * area) * (alpha_high - alpha_low) / 2


# --- radial function: series against an integral, and its source strength
def radial_integral(mu, alpha):
    def integrand(t):
        return (np.cosh(alpha) + np.sinh(alpha) * np.cosh(t)) ** (-mu - 0.5)
    return quad(integrand, 0, 60, epsabs=1e-11, epsrel=1e-11, limit=400)[0]


mu_test = edge_power(np.radians(40))
assert abs(radial_mode(mu_test, 0.5)[0, 0] - radial_integral(mu_test, 0.5)) < 1e-8
source_strength = (radial_integral(mu_test, 1e-3)
                   - radial_integral(mu_test, 2e-3)) / np.log(2)
assert abs(source_strength - 1) < 1e-4


# --- one separated mode must satisfy Laplace's equation in r and z
def mode_in_space(r, z):
    alpha = 0.5 * np.log(((r + 1) ** 2 + z ** 2) / ((r - 1) ** 2 + z ** 2))
    beta = np.arctan2(2 * z, r * r + z * z - 1)
    return (np.sqrt(2 * (np.cosh(alpha) - np.cos(beta)))
            * radial_mode(mu_test, alpha)[0, 0] * np.cos(mu_test * beta))


r_t, z_t, step = 1.3, 0.6, 1e-3
centre = mode_in_space(r_t, z_t)
r_plus, r_minus = mode_in_space(r_t + step, z_t), mode_in_space(r_t - step, z_t)
z_second = (mode_in_space(r_t, z_t + step) + mode_in_space(r_t, z_t - step)
            - 2 * centre) / step ** 2
laplacian = ((r_plus + r_minus - 2 * centre) / step ** 2
             + (r_plus - r_minus) / (2 * step * r_t) + z_second)
assert abs(z_second) > 1e-3
assert abs(laplacian) < 1e-4

# --- closed limits: flat disk and hemisphere
alpha_grid = np.linspace(0.1, 8, 60)
disk = 2 / (np.pi * np.sqrt(1 - np.tanh(alpha_grid / 2) ** 2))
disk_error = np.max(np.abs(series_flux(alpha_grid, 0.0) / disk - 1))
hemisphere_error = np.max(np.abs(series_flux(alpha_grid, np.pi / 2) - 1))
assert disk_error < 1e-8 and hemisphere_error < 1e-8

print("Edge law: angle (deg), mu, exponent lambda, amplitude A")
for degrees in (0, 20, 40, 60, 90, 120, 150):
    th = np.radians(degrees)
    print(f"  {degrees:4d}  {edge_power(th):.4f}  {1-edge_power(th):+.4f}"
          f"  {edge_amplitude(th):.4f}")
print(f"Series vs disk law, largest rel. error: {disk_error:.1e}")
print(f"Series vs uniform flux at 90 deg, error: {hemisphere_error:.1e}")

# --- independent boundary-element solution
print("Boundary elements: angle (deg), fitted lambda, formula,")
print("  largest rel. difference from series flux")
totals = {}
for degrees in (20, 40, 90, 120):
    th = np.radians(degrees)
    rho, alpha, density, totals[degrees] = boundary_flux(th)
    window = (rho > 3e-4) & (rho < 3e-3)
    fitted = -np.polyfit(np.log(rho[window]), np.log(density[window]), 1)[0]
    body = (rho > 0.01) & (alpha > 0.1)
    difference = np.max(np.abs(density[body] / series_flux(alpha[body], th) - 1))
    assert abs(fitted - (1 - edge_power(th))) < 0.01
    assert difference < 5e-3
    if degrees == 90:
        spread = np.max(np.abs(density[rho > 1e-3] - 1))
        assert spread < 1e-3
        assert abs(totals[90] / (2 * np.pi) - 1) < 1e-3
    near = 1e-4
    leading = edge_amplitude(th) * (2 / near) ** (1 - edge_power(th))
    assert abs(series_flux(alpha_at(near, th), th)[0] / leading - 1) < 2e-3
    print(f"  {degrees:4d}  {fitted:+.4f}  {1-edge_power(th):+.4f}  {difference:.1e}")
print(f"Boundary elements at 90 deg, departure from 1: {spread:.1e}")

# --- worked example: water drop on a wafer in room air, rough properties
theta = np.radians(40)
radius = 500e-6            # m
diffusivity = 2.5e-5       # m2/s
c_sat = 0.020              # kg/m3
humidity = 0.40
temperature = 295.0        # K
liquid_density = 1000.0    # kg/m3
air_density = 1.2          # kg/m3
air_viscosity = 1.5e-5     # m2/s, kinematic
latent_heat = 2.45e6       # J/kg
conductivity = 0.6         # W/(m K), liquid
tension = 0.072            # N/m
molar_mass, air_molar_mass = 0.018, 0.029  # kg/mol
dc = c_sat * (1 - humidity)
flux_unit = diffusivity * dc / radius
lam, amplitude = 1 - edge_power(theta), edge_amplitude(theta)

apex_area = 2 * np.pi * (1 / (1 + np.cos(theta)) - 1 / (np.cosh(0.1) + np.cos(theta)))
alpha_ring = alpha_at(0.1, theta)
ring_rate = rate_between(alpha_ring, 40.0, theta)
total_series = (apex_area * series_flux(0.1, theta)[0]
                + rate_between(0.1, alpha_ring, theta) + ring_rate)
assert abs(total_series / totals[40] - 1) < 3e-3
height = radius * np.tan(theta / 2)
cap_area = np.pi * (radius ** 2 + height ** 2)
volume = np.pi * height * (3 * radius ** 2 + height ** 2) / 6
rate = total_series * diffusivity * dc * radius
ring_area = 2 * np.pi / (np.cosh(alpha_ring) + np.cos(theta)) * radius ** 2
drying_time = liquid_density * volume / rate

print(f"Example: R = {radius*1e6:.0f} um, angle = {np.degrees(theta):.0f} deg,"
      f" T = {temperature:.0f} K")
print(f"D = {diffusivity*1e4:.2f} cm2/s, c_s = {c_sat*1e3:.0f} g/m3,"
      f" humidity = {humidity*100:.0f} %")
print(f"Density difference dc = {dc*1e3:.1f} g/m3")
print(f"Flux unit D*dc/R = {flux_unit*1e3:.3f} g/(m2 s)"
      f" = {flux_unit/liquid_density*1e6:.3f} um/s of liquid")
print(f"lambda = {lam:.4f}, A = {amplitude:.4f}")
r_inner = np.sinh(0.1) / (np.cosh(0.1) + np.cos(theta))
print(f"Flux at r = {r_inner*radius*1e6:.0f} um (near axis):"
      f" {series_flux(0.1, theta)[0]*flux_unit*1e3:.3f} g/(m2 s)")
print("rho (um), flux (g/(m2 s)), flux / leading edge law")
for rho_um in (250, 100, 10, 1):
    scaled = rho_um * 1e-6 / radius
    value = series_flux(alpha_at(scaled, theta), theta)[0]
    print(f"  {rho_um:4d}  {value*flux_unit*1e3:.3f}"
          f"  {value/(amplitude*(2/scaled)**lam):.4f}")
print(f"Total rate / (D*dc*R): series {total_series:.4f},"
      f" boundary elements {totals[40]:.4f}")
print(f"Total rate = {rate*1e9:.3f} ug/s")
print(f"Within rho < 50 um: {100*ring_rate/total_series:.1f} % of rate,"
      f" {100*ring_area/cap_area:.1f} % of area")
print(f"Height = {height*1e6:.0f} um, volume = {volume*1e12:.1f} nL")
print(f"Volume / initial rate = {drying_time:.0f} s")

# --- estimates and scales for neglected effects
speed = np.sqrt(8 * const.R * temperature / (np.pi * molar_mass))
kinetic_length = 4 * diffusivity / speed
cut_flux = amplitude * (2 * radius / kinetic_length) ** lam * flux_unit
cooling = rate / cap_area * latent_heat * height / conductivity
vapour_slope = latent_heat * molar_mass / (const.R * temperature ** 2) - 1 / temperature
cooling_effect = cooling * vapour_slope * c_sat / dc
stefan = c_sat / molar_mass / (air_density / air_molar_mass)
buoyancy = dc / air_density * (air_molar_mass / molar_mass - 1)
grashof = const.g * buoyancy * radius ** 3 / air_viscosity ** 2
diffusion_time = radius ** 2 / diffusivity
bond = liquid_density * const.g * radius ** 2 / tension
kelvin = (2 * tension * np.sin(theta) / radius * molar_mass
          / (liquid_density * const.R * temperature))
print("Neglected effects (estimates):")
print(f"  kinetic cutoff length (full accommodation): {kinetic_length*1e9:.0f} nm")
print(f"  edge-law flux at that length: {cut_flux*1e3:.2f} g/(m2 s)")
print(f"  evaporative cooling: {cooling:.2f} K,"
      f" lowers driving dc by {100*cooling_effect:.1f} %")
print(f"  Stefan flow, vapour mole fraction: {100*stefan:.1f} %")
print(f"  buoyant convection, Grashof number (not the size of the change in rate): {grashof:.3f}")
print(f"  diffusion time (a time scale, not the size of the unsteady error): {diffusion_time*1e3:.0f} ms,"
      f" / drying time: {diffusion_time/drying_time:.1e}")
print(f"  gravity, Bond number: {bond:.3f}")
print(f"  Kelvin shift of c_s: {kelvin:.1e} (relative)")
print("ALL CHECKS PASSED")
```

Output:

```
Edge law: angle (deg), mu, exponent lambda, amplitude A
     0  0.5000  +0.5000  0.3183
    20  0.5625  +0.4375  0.3882
    40  0.6429  +0.3571  0.4852
    60  0.7500  +0.2500  0.6260
    90  1.0000  +0.0000  1.0000
   120  1.5000  -0.5000  1.9099
   150  3.0000  -2.0000  5.6250
Series vs disk law, largest rel. error: 4.3e-13
Series vs uniform flux at 90 deg, error: 6.3e-14
Boundary elements: angle (deg), fitted lambda, formula,
  largest rel. difference from series flux
    20  +0.4369  +0.4375  7.5e-05
    40  +0.3563  +0.3571  6.7e-05
    90  -0.0000  +0.0000  2.5e-09
   120  -0.4999  -0.5000  2.5e-04
Boundary elements at 90 deg, departure from 1: 6.4e-09
Example: R = 500 um, angle = 40 deg, T = 295 K
D = 0.25 cm2/s, c_s = 20 g/m3, humidity = 40 %
Density difference dc = 12.0 g/m3
Flux unit D*dc/R = 0.600 g/(m2 s) = 0.600 um/s of liquid
lambda = 0.3571, A = 0.4852
Flux at r = 28 um (near axis): 0.551 g/(m2 s)
rho (um), flux (g/(m2 s)), flux / leading edge law
   250  0.600  1.2553
   100  0.740  1.1170
    10  1.531  1.0153
     1  3.438  1.0018
Total rate / (D*dc*R): series 4.6021, boundary elements 4.6021
Total rate = 0.690 ug/s
Within rho < 50 um: 29.9 % of rate, 17.0 % of area
Height = 182 um, volume = 74.6 nL
Volume / initial rate = 108 s
Neglected effects (estimates):
  kinetic cutoff length (full accommodation): 170 nm
  edge-law flux at that length: 6.46 g/(m2 s)
  evaporative cooling: 0.58 K, lowers driving dc by 5.5 %
  Stefan flow, vapour mole fraction: 2.7 %
  buoyant convection, Grashof number (not the size of the change in rate): 0.033
  diffusion time (a time scale, not the size of the unsteady error): 10 ms, / drying time: 9.3e-05
  gravity, Bond number: 0.034
  Kelvin shift of c_s: 1.4e-06 (relative)
ALL CHECKS PASSED
```
